# Integrating the Oen–Robinson electronic loss over impact parameter

An ion of laboratory energy $E$, mass $M_1$ and atomic number $Z_1$ moves through a solid of atoms with mass $M_2$, atomic number $Z_2$ and number density $N$. Besides deflecting the ion, each atom takes energy from it by electronic excitation. Simulations of ion implantation often describe this loss by the Oen–Robinson expression. With the impact parameter $p$ in its exponent, it reads

$$Q(p,E)=\frac{0.045}{\pi a^2}\,K\sqrt E\;e^{-\gamma p/a},\qquad \gamma=0.3 ,$$

where $a$ is the screening length of the interatomic potential and $K$ depends on the ion and the target but not on $E$. The original expression has the distance of closest approach $r_0(p,E)$ in place of $p$.

The atoms are taken to be randomly placed, and the ion meets them in separate binary collisions. Energies are in eV and lengths in nm, so $K$ has the unit $\mathrm{eV^{1/2}\,nm^2}$. The example is boron entering silicon at 10 keV.

## (a) From one collision to a stopping cross-section

**Question.** Express the mean electronic energy loss per unit path through $Q(p,E)$.

**Solution.** Consider a layer of thickness $dx$, thin enough for $E$ to be nearly constant across it. The ring between $p$ and $p+dp$ around the ion's path has area $2\pi p\,dp$. Since the atoms are randomly placed, the expected number in this ring within the layer is $N\,2\pi p\,dp\,dx$. Each takes the energy $Q(p,E)$. Summing over rings gives

$$-\left(\frac{dE}{dx}\right)_{\rm el}=N S(E),\qquad S(E)=\int_0^\infty Q(p,E)\,2\pi p\,dp .$$

The quantity $S$ is the electronic stopping cross-section, an energy times an area. The factor $p$ in the integrand is geometrical: close collisions cost the most energy, but few atoms lie close to the path. In a crystal, an ion steered along a channel does not sample the impact plane uniformly, and this average does not apply to it.

## (b) The integral over the whole impact plane

**Question.** Evaluate $S(E)$ with $p$ in the exponent. What does the result owe to the number 0.045, and what does it say about the physics of the loss?

**Solution.** Insert $Q$ and take the constants outside:

$$S=\frac{0.045}{\pi a^2}K\sqrt E\;2\pi\int_0^\infty p\,e^{-\gamma p/a}\,dp .$$

Put $y=\gamma p/a$, so that $p\,dp=(a^2/\gamma^2)\,y\,dy$. Integration by parts gives

$$\int_0^\infty y e^{-y}dy=\big[-y e^{-y}\big]_0^\infty+\int_0^\infty e^{-y}dy=0+1=1 .$$

Therefore

$$S=\frac{2\times0.045}{\gamma^2}\,K\sqrt E=\frac{0.09}{0.3^2}\,K\sqrt E=K\sqrt E .$$

The screening length has cancelled, and the equality is exact because $0.045=\gamma^2/2$. The prefactor is thus a normalization constant tied to the exponent. If the exponent is changed to $\gamma'$ while 0.045 is kept, the integral becomes $(0.09/\gamma'^2)K\sqrt E$. For $\gamma'=0.2$ it is too large by the factor $0.09/0.04=2.25$.

As a numerical test, the loss was summed over a square Cartesian grid in the impact plane, with a step of 0.05 decay lengths and a half-width of 35 decay lengths. The sum is $0.9999987\,K\sqrt E$. With the exponent 0.2 and the old prefactor it is $2.25000\,K\sqrt E$.

The square root of energy was not derived here. It was put into $Q$, and the integral over $p$ returned it because no other factor in $Q$ depends on energy. Any loss of the form $K\sqrt E\,f(p)$ with $\int f\,2\pi p\,dp=1$ would do the same. Recovering $K\sqrt E$ therefore shows that the local loss is consistent with the chosen average stopping; it is no evidence for the exponential shape.

## (c) Boron in silicon at 10 keV

**Question.** Take $K\sqrt E$ from the Lindhard–Scharff formula

$$S_e=8\pi\,e_c^2 a_0\,\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac{v}{v_0},\qquad e_c^2=\frac{e^2}{4\pi\varepsilon_0},$$

where $a_0$ is the Bohr radius and $v_0$ the Bohr velocity. Use the Firsov screening length

$$a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{(\sqrt{Z_1}+\sqrt{Z_2})^{2/3}} .$$

Find $K$, the stopping power and the loss in single collisions. The rounded inputs are $M_1=11.0$ u, $M_2=28.1$ u and $N=50\ \mathrm{nm^{-3}}$.

**Solution.** The ion is non-relativistic, so $v=\sqrt{2E/M_1}$. This is where the square root of energy comes from: the stopping is proportional to velocity. The formula is meant for $v$ below about $v_0Z_1^{2/3}$. Here $v/v_0=0.1915$ and $Z_1^{2/3}=2.924$, so the condition is met.

With $e_c^2=1.43996$ eV nm and $a_0=0.052918$ nm, the factor $8\pi e_c^2a_0$ is 1.915 eV nm². The factor with the atomic numbers is 3.547. Hence

$$S_e\approx1.915\times3.547\times0.1915\approx1.30\ \mathrm{eV\,nm^2},$$

or $13.0\times10^{-15}\ \mathrm{eV\,cm^2}$. Since $\sqrt{10^4}=100$,

$$K=\frac{1.3005}{100}=0.0130\ \mathrm{eV^{1/2}\,nm^2},\qquad NS_e=50\times1.3005=65.0\ \mathrm{eV/nm}.$$

The screening length is $a=0.01422$ nm, so the loss decays over $a/\gamma=0.0474$ nm. A head-on collision costs

$$Q(0)=\frac{0.045\times1.3005}{\pi(0.01422)^2}\approx92\ \mathrm{eV}.$$

At $p=0.05$ nm the loss is 32 eV and at $p=0.10$ nm it is 11 eV.

## (d) A finite collision radius

**Question.** A simulation considers only atoms with $p<P$. What fraction of $K\sqrt E$ does it keep? Apply the result to a scheme with one collision per path length $\lambda=N^{-1/3}$, with the target atom placed uniformly over a disc of radius $P$.

**Solution.** Let $Y=\gamma P/a$. The same integration by parts, with a finite upper limit, gives

$$\frac{S(P)}{K\sqrt E}=\int_0^Y y e^{-y}dy=-Ye^{-Y}+\big(1-e^{-Y}\big)=1-(1+Y)e^{-Y}.$$

For large $Y$ the fraction tends to one. For small $Y$, expanding $e^{-Y}=1-Y+Y^2/2-\dots$ gives $(1+Y)e^{-Y}=1-Y^2/2+\dots$, so the fraction is $Y^2/2$ to leading order. This is the disc area times the head-on loss, divided by $K\sqrt E$, as it should be when $Q$ hardly varies over the disc.

In the scheme described, each path length must contain one atom on average:

$$N\,\pi P^2\lambda=1\quad\Rightarrow\quad \pi P^2=N^{-2/3},\qquad P=\frac{N^{-1/3}}{\sqrt\pi}.$$

The mean loss per collision is $S(P)/(\pi P^2)$. Divided by $\lambda$, it gives a stopping power $S(P)/(\pi P^2\lambda)=N S(P)$, so the fraction above applies directly.

For the example, $\lambda=0.2714$ nm, $P=0.1531$ nm and $Y=3.230$. The kept fraction is

$$1-4.230\,e^{-3.230}=0.833 .$$

The scheme therefore gives 54 eV/nm instead of 65 eV/nm, a shortfall of 16.7% relative to the full integral. The figure depends on the screening length: with the Lindhard form, which has $(Z_1^{2/3}+Z_2^{2/3})^{1/2}$ in the denominator and gives $a=0.0159$ nm, it is 21.5%. In a test, the loss was averaged over 200 000 equal-area samples of the disc. The resulting stopping power agreed with $N S(P)$ to better than one part in a million.

There are two cures. The loss can be multiplied by $1/0.833=1.20$, which restores the average but raises every single loss. Alternatively, atoms beyond $P$ can be included in the electronic loss, which keeps the original $Q(p)$. Because $Y$ does not contain $E$, the missing fraction is the same at every energy as long as $p$ stands in the exponent. With $r_0(p,E)$ there, it depends on energy.

The formula also shows where the stopping occurs. Half of it comes from within the radius at which $(1+y)e^{-y}=1/2$. The solution is $y=1.678$, or $p=0.080$ nm. The other half comes from larger $p$, where a single loss is about 17 eV or less at 10 keV. The same formula places 29% of the total beyond 0.118 nm, half the silicon bond length.

## (e) Restoring the closest approach

**Question.** Put $r_0(p,E)$ back into the exponent and write the cross-section as $F(E)K\sqrt E$. Reduce $F$ to a single integral that does not require $r_0$ to be solved for at each $p$. Use the Molière potential

$$V(r)=\frac{Z_1Z_2e_c^2}{r}\,\varphi(r/a),\qquad \varphi(x)=\sum_i c_ie^{-d_ix},$$

with $c_i=0.35,\,0.55,\,0.10$ and $d_i=0.3,\,1.2,\,6.0$. Neglect the effect of the electronic loss on the orbit.

**Solution.** For a target atom initially at rest, the energy of relative motion is $E_c=\tfrac12\mu v^2=EM_2/(M_1+M_2)$, where $\mu$ is the reduced mass. The angular momentum is $L=\mu vp$, so the centrifugal energy is $L^2/(2\mu r^2)=E_cp^2/r^2$. Energy conservation reads

$$E_c=\tfrac12\mu\dot r^2+E_c\frac{p^2}{r^2}+V(r).$$

At closest approach $\dot r=0$, hence

$$p^2=r_0^2\left[1-\frac{V(r_0)}{E_c}\right].$$

Since $V>0$, $r_0$ exceeds $p$. The exponential is then smaller at every $p$, and $F<1$.

Now introduce $x=r_0/a$ and the reduced energy $\varepsilon=aE_c/(Z_1Z_2e_c^2)$. Then $V/E_c=\varphi(x)/(\varepsilon x)$ and

$$\frac{p^2}{a^2}=G(x),\qquad G(x)=x^2-\frac{x\varphi(x)}{\varepsilon}=x^2\left[1-\frac{\varphi(x)}{\varepsilon x}\right].$$

A head-on collision turns at $x_m$, where $G(x_m)=0$. The ratio $\varphi(x)/x$ falls steadily, so the bracket is negative for $x<x_m$ and positive and rising for $x>x_m$. Beyond $x_m$, $G$ is the product of two positive, rising factors and rises itself. Each $p$ therefore corresponds to one $x\ge x_m$, and $x$ can serve as the integration variable.

With $2p\,dp=a^2\,dG$,

$$F=\frac{\gamma^2}{2\pi a^2}\int_0^\infty e^{-\gamma r_0/a}\,2\pi p\,dp=\frac{\gamma^2}{2}\int_{x_m}^\infty e^{-\gamma x}\,G'(x)\,dx .$$

Integrate by parts:

$$F=\frac{\gamma^2}{2}\Big[e^{-\gamma x}G(x)\Big]_{x_m}^{\infty}+\frac{\gamma^3}{2}\int_{x_m}^\infty G(x)e^{-\gamma x}dx .$$

The boundary term vanishes at infinity through the exponential and at $x_m$ because $G(x_m)=0$. The result is

$$F=\frac{\gamma^3}{2}\int_{x_m}^\infty x^2\left[1-\frac{\varphi(x)}{\varepsilon x}\right]e^{-\gamma x}dx .$$

Only the head-on turning point has to be found. Without a potential, $x_m=0$ and the integral is $(\gamma^3/2)(2/\gamma^3)=1$, in agreement with part (b).

## (f) High and low energies

**Question.** How large is $1-F$ at high energy, what happens at low energy, and does the cross-section still grow as $\sqrt E$?

**Solution.** Write the number one as $(\gamma^3/2)\int_0^\infty x^2e^{-\gamma x}dx$ and subtract $F$:

$$1-F=\frac{\gamma^3}{2}\left[\int_0^{x_m}x^2e^{-\gamma x}dx+\int_{x_m}^\infty\frac{x\varphi(x)}{\varepsilon}e^{-\gamma x}dx\right].$$

Below $x_m$, $G<0$, which means $x^2<x\varphi/\varepsilon$. Replacing $x^2$ by this larger quantity in the first integral gives an upper bound:

$$1-F<\frac{\gamma^3}{2\varepsilon}\int_0^\infty x\varphi(x)e^{-\gamma x}dx=\frac{\gamma^3}{2\varepsilon}\sum_i\frac{c_i}{(\gamma+d_i)^2}.$$

The sum is $0.972+0.244+0.003=1.219$, so the bound is $0.0135\times1.219/\varepsilon=0.01646/\varepsilon$.

The bound exceeds the true deficit by

$$\frac{\gamma^3}{2}\int_0^{x_m}\left(\frac{x\varphi}{\varepsilon}-x^2\right)e^{-\gamma x}dx<\frac{\gamma^3}{2\varepsilon}\int_0^{x_m}x\,dx=\frac{\gamma^3x_m^2}{4\varepsilon}\le\frac{\gamma^3}{4\varepsilon^3},$$

because $\varphi\le1$ and $x_m=\varphi(x_m)/\varepsilon\le1/\varepsilon$. This excess falls as $\varepsilon^{-3}$ or faster, so $0.01646/\varepsilon$ is the leading deficit at high energy.

At low energy the turning point moves outward without limit, since $\varphi(x_m)/x_m=\varepsilon\to0$. Dropping the negative term in the integral for $F$ gives, with $y_m=\gamma x_m$,

$$F<\frac{\gamma^3}{2}\int_{x_m}^\infty x^2e^{-\gamma x}dx=\left(1+y_m+\frac{y_m^2}{2}\right)e^{-y_m}\longrightarrow0 .$$

Slow ions are turned back before they reach the region where the model places most of the loss.

For the energy dependence, differentiate $F$ with respect to $\ln E$. Since $\varepsilon\propto E$, this equals $\varepsilon\,dF/d\varepsilon$. The moving lower limit contributes a term proportional to $G(x_m)=0$, and what remains is

$$\frac{dF}{d\ln E}=\frac{\gamma^3}{2\varepsilon}\int_{x_m}^\infty x\varphi(x)e^{-\gamma x}dx>0 .$$

The local power of energy, $n=d\ln(FK\sqrt E)/d\ln E$, is therefore

$$n=\frac12+\frac1F\frac{dF}{d\ln E}>\frac12 .$$

The square-root law is lost at finite energy and returns as $E\to\infty$ within this model. For boron in silicon:

| $E$ (keV) | $\varepsilon$ | $F$ | bound on $1-F$ | $n$ |
|---|---|---|---|---|
| 0.1 | 0.0101 | 0.568 | 1.62 | 0.800 |
| 1 | 0.101 | 0.885 | 0.162 | 0.597 |
| 10 | 1.014 | 0.984 | 0.0162 | 0.515 |
| 100 | 10.14 | 0.998 | 0.0016 | 0.502 |

The values of $F$ come from turning points found numerically at each impact parameter. At all four energies they agree with the single integral of part (e) to within $10^{-6}$. Finite differences of $\ln F$ agree with the slope formula to within $10^{-4}$.

At 10 keV the replacement of $r_0$ by $p$ raises the cross-section by only 1.6%, although single close collisions change more. Going back from $p$ to $r_0$ in the exponent, the head-on loss, with $r_0=0.0081$ nm, falls from 92 to 78 eV, or by 16%. At $p=0.05$ nm it falls by 1.9%, and at 0.10 nm by 0.6%. The weight $p$ in the integral suppresses the close collisions, where the difference is large. At 0.1 keV the deficit is 43%, and the bound, being above one, carries no information.

## (g) What the example leaves out

**Question.** How much does the ion's energy change within a collision matter, and how does the electronic loss compare with the elastic loss? Which assumptions limit the use of the numbers for a real implant?

**Solution.** The elastic energy transfer is $T=T_{\max}\sin^2(\theta/2)$, where $\theta$ is the centre-of-mass scattering angle and

$$\frac{T_{\max}}{E}=\frac{4M_1M_2}{(M_1+M_2)^2}=\frac{4\times11.0\times28.1}{39.1^2}=0.809 .$$

A head-on collision thus removes most of the ion's energy, while $Q$ uses the energy before the collision. To size the effect, replace $\sqrt E$ by $\sqrt{E-T(p)}$, the value after the recoil. With $p$ in the exponent, the cross-section is multiplied by

$$\int_0^\infty y e^{-y}\sqrt{1-T/E}\;dy=0.995 ,$$

where $\theta(p)$ was computed from the classical orbit in the Molière potential. At 10 keV the change is 0.5%, because violent collisions occupy a small part of the impact plane. As the ion slows, strong deflection extends to larger $p$, so this figure does not carry over to lower energies: the same factor is 0.96 at 1 keV and 0.84 at 0.1 keV.

The elastic loss itself is a separate channel. Its cross-section $S_n=\int T\,2\pi p\,dp$ is 1.62 eV nm² at 10 keV, which gives 80.8 eV/nm, or 1.24 times the electronic value. The total is $65.0+80.8=145.8$ eV/nm. With the elastic part held fixed, the unrenormalized cutoff of part (d) lowers the total to 135 eV/nm, a change of 7.5%.

The density used is close to that of real silicon. Two other assumptions limit the use of the numbers. First, the Lindhard–Scharff $K$ is a smooth approximation, and for individual ion–target pairs it can be wrong by tens of per cent. An error of 20%, taken as an illustration, would move the electronic stopping power by 13 eV/nm. With $K$ higher by 20%, the ratio of elastic to electronic loss would be 1.04 instead of 1.24, so this example does not settle which channel is larger for real boron in silicon at 10 keV. An error in $K$ would cancel from $F$ and from the fraction kept inside $P$. Second, silicon wafers are crystalline, and channelled ions avoid close collisions. By part (d), atoms within 0.080 nm of the path supply half of the random electronic stopping, so avoiding them matters. The stopping of a channelled ion is not simply the other half, because it depends on where the atomic rows lie around the path. Summing the same $Q(p)$ over the rows of a static silicon lattice, for straight paths at least 0.080 nm from every row, gives on average about 49 eV/nm along $\langle100\rangle$ and 40 eV/nm along $\langle110\rangle$; the lowest values in these channels are about 41 and 20 eV/nm.

For a 10 keV implant into a random target, the cutoff radius is thus a larger concern than the replacement of $r_0$ by $p$. At 0.1 keV the order is reversed within this model: the replacement changes the cross-section by 43% of $K\sqrt E$, while the cutoff removes 16.7% of $K\sqrt E$ with $p$ in the exponent and 15% with $r_0$, the latter being 27% of the reduced cross-section. At this energy the potential at half the silicon bond length is 25 eV against $E_c=72$ eV, so separate binary collisions are a rough picture and these figures are only indicative. Which exponent is used must then be stated together with $K$, since a value of $K$ fitted with one exponent does not give the same stopping with the other.

## Numbers as computed

```
Z1, Z2: 5, 14; M1, M2: 11.0, 28.1 u
Ion energy: 10000 eV; density: 50 nm^-3
e^2/(4 pi eps0): 1.43996 eV nm; a0: 0.052918 nm
Screening length a: 0.01422 nm
Decay length a/0.3: 0.04741 nm
v/v0: 0.1915; Z1^(2/3): 2.924
K: 0.013005 eV^(1/2) nm^2
S_e: 1.3005 eV nm^2 = 13.005 x 1e-15 eV cm^2
Electronic stopping power N S_e: 65.03 eV/nm
Cartesian plane integral / S_e: 0.9999987
Same with exponent 0.2, 0.045 kept: 2.25000
Half-stopping: y = 1.6783, radius = 0.0796 nm
Loss at p: exponent with p; r0; exponent with r0
 p=0.00 nm: 92.074 eV; r0=0.00809 nm; 77.639 eV
 p=0.02 nm: 60.387 eV; r0=0.02224 nm; 57.602 eV
 p=0.05 nm: 32.074 eV; r0=0.05090 nm; 31.471 eV
 p=0.10 nm: 11.173 eV; r0=0.10030 nm; 11.103 eV
 p=0.15 nm: 3.892 eV; r0=0.15010 nm; 3.884 eV
Path per collision: 0.2714 nm; cap P: 0.1531 nm
Y = 0.3 P/a: 3.2300; fraction kept: 0.8327
Fraction lost: 16.73 %; renormalizing factor: 1.2010
Capped stopping power, sampled: 54.15 eV/nm
Closest approach in exponent (bound is on 1-F)
 E=0.1 keV: eps=0.01014, F=0.56771, 1-F=0.43229, bound=1.62294, power=0.7999
 E=1.0 keV: eps=0.10141, F=0.88518, 1-F=0.11482, bound=0.16229, power=0.5970
 E=10.0 keV: eps=1.01415, F=0.98436, 1-F=0.01564, bound=0.01623, power=0.5152
 E=100.0 keV: eps=10.14147, F=0.99838, 1-F=0.00162, bound=0.00162, power=0.5016
Maximum elastic transfer / E: 0.8087
S_e factor with energy after recoil: 0.99513
Nuclear stopping cross-section: 1.6160 eV nm^2
Nuclear stopping power: 80.80 eV/nm
Nuclear / electronic stopping: 1.243
```
